# Boundary conditions and heat-current scaling in random-mass harmonic chains: a numerical check

```python
"""Heat current J through a random-mass harmonic chain with white-noise end baths.

Result under test: the disorder-averaged J falls as N^(-1/2) for free ends and
as N^(-3/2) for ends tied to walls, with explicit prefactors.
Reduced units: spring k = 1, mean mass = 1, k_B * (T_left - T_right) = 1.
N      number of sites          omega  angular frequency
GAMMA  friction at each end     pin    wall spring at each end (0 free, 1 fixed)
s      accumulated backscattering of the chain
A      fraction of incident wave power absorbed by one end (contact)
kappa  label of the Legendre function of degree -1/2 + i*kappa
"""
import numpy as np
import mpmath as mp
from scipy.linalg import solve_continuous_lyapunov

GAMMA = 0.5
MASS_VARIANCE = 0.25          # masses 0.5 or 1.5 with equal probability
S_MAX = 36.0                  # frequencies beyond this s carry negligible current
rng = np.random.default_rng(12345)


def gauss(n, low, high):
    x, w = np.polynomial.legendre.leggauss(n)
    return low + (high - low) * (x + 1) / 2, w * (high - low) / 2


# ---------- exact transmission of a given chain ----------
def chain_minors(mass_rows, omega):
    """Determinants of the dynamical matrix: sites 1..N and 2..N, last and previous."""
    w2 = omega**2
    n = len(omega)
    current = np.vstack([np.ones(n), np.zeros(n)])
    previous = np.vstack([np.zeros(n), -np.ones(n)])
    new = np.empty_like(current)
    for mass in mass_rows:
        diagonal = 2.0 - mass * w2
        np.multiply(diagonal, current, out=new)
        new -= previous
        previous, current, new = current, new, previous
    return current, previous


def transmission(minors, omega, pin, gamma):
    last, before = minors
    end = pin - 1.0 - 1j * omega * gamma
    det = last[0] + end * (last[1] + before[0]) + end**2 * before[1]
    return 4 * gamma**2 * omega**2 / np.abs(det)**2


def random_mass_rows(n_sites, n_chains):
    for _ in range(n_sites):
        yield rng.integers(0, 2, n_chains, dtype=bool) + 0.5


# ---------- derived theory ----------
def contact_absorption(omega, pin, gamma):
    q = 2 * np.arcsin(omega / 2)
    beta = 1 - pin + 1j * omega * gamma
    return 4 * omega * gamma * np.sin(q) / np.abs(1 - beta * np.exp(1j * q))**2


def backscattering(omega, n_sites):
    q = 2 * np.arcsin(omega / 2)
    return n_sites * MASS_VARIANCE * omega**4 / (4 * np.sin(q)**2)


KAPPA, KAPPA_W = gauss(160, 0.0, 5.0)
THETA, THETA_W = gauss(160, 0.0, np.pi / 2)
SPECTRAL = KAPPA * np.tanh(np.pi * KAPPA) / np.cosh(np.pi * KAPPA)


def legendre_conical(z, kappa):
    """Mehler integral for the Legendre function; rows: z, columns: kappa."""
    eta = np.arccosh(np.maximum(z, 1 + 1e-12))[:, None]
    t = eta * np.sin(THETA)
    root = 2 * np.sqrt(np.sinh((eta + t) / 2) * np.sinh((eta - t) / 2))
    weight = THETA_W * eta * np.cos(THETA) / root
    waves = np.cos(kappa[None, :, None] * t[:, None, :])
    return 2 / np.pi * np.einsum('wt,wkt->wk', weight, waves)


def mean_transmission(s, absorbed):
    p = legendre_conical(2 / absorbed - 1, KAPPA)
    decay = np.exp(-np.outer(s, KAPPA**2 + 0.25))
    return 2 * np.pi * (p**2 * decay) @ (KAPPA_W * SPECTRAL)


def omega_limit(n_sites):
    return np.sqrt(4 * S_MAX / (MASS_VARIANCE * n_sites))


def theory_current(n_sites, pin, gamma=GAMMA):
    omega, weight = gauss(120, 0.0, omega_limit(n_sites))
    mean_t = mean_transmission(backscattering(omega, n_sites),
                               contact_absorption(omega, pin, gamma))
    return weight @ mean_t / (2 * np.pi)


# ---------- test: current formula against the steady-state covariance ----------
def covariance_current(masses, pin):
    n = len(masses)
    if pin == 0:                       # bond stretches avoid the free translation
        rate = np.diff(np.eye(n), axis=0)
        force = rate.T
    else:
        rate = np.eye(n)
        force = 2 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)
        force[0, 0] = force[-1, -1] = 1 + pin
    b = rate.shape[0]
    drift = np.zeros((b + n, b + n))
    drift[:b, b:] = rate
    drift[b:, :b] = -force / masses[:, None]
    drift[b, b] = -GAMMA / masses[0]
    drift[-1, -1] = -GAMMA / masses[-1]
    noise = np.zeros_like(drift)
    noise[b, b] = 2 * GAMMA / masses[0]**2      # left bath at 1, right bath at 0
    cov = solve_continuous_lyapunov(drift, -noise)
    return GAMMA / masses[0] * (1 - masses[0] * cov[b, b])


small_masses = np.array([0.5, 1.5, 1.5, 0.5, 1.5, 0.5])
fine = np.linspace(0, 12, 240001)[1:]
small_minors = chain_minors(small_masses, fine)
print("Reduced units: k = mean mass = k_B*DeltaT = 1")
print(f"end friction gamma = {GAMMA}, mass variance = {MASS_VARIANCE}")
for pin, name in ((0.0, "free"), (1.0, "fixed")):
    landauer = transmission(small_minors, fine, pin, GAMMA).sum() * (fine[1] - fine[0])
    landauer /= 2 * np.pi
    direct = covariance_current(small_masses, pin)
    print(f"6-site chain, {name}: J integral {landauer:.5f}, covariance {direct:.5f}")
    assert abs(landauer / direct - 1) < 1e-3

# ---------- test: contact absorption through fringes of a clean chain ----------
n_clean = 2000
q_clean = 0.2 + 40 * np.pi / n_clean * (np.arange(40000) + 0.5) / 40000
omega_clean = 2 * np.sin(q_clean / 2)
clean_minors = chain_minors(np.ones(n_clean), omega_clean)
for pin, name in ((0.0, "free"), (1.0, "fixed")):
    measured = transmission(clean_minors, omega_clean, pin, GAMMA).mean()
    a = contact_absorption(omega_clean, pin, GAMMA)
    expected = (a / (2 - a)).mean()
    print(f"clean chain, {name}: fringe mean T {measured:.4f}, A/(2-A) {expected:.4f}")
    assert abs(measured / expected - 1) < 0.03   # window holds 40 fringes only

# low-frequency contact laws
low = np.array([1e-3])
assert abs(contact_absorption(low, 0.0, GAMMA)[0] / (4*GAMMA/(1+GAMMA)**2) - 1) < 1e-4
for pin in (0.5, 1.0):
    law = 4 * GAMMA * low[0]**2 / pin**2
    assert abs(contact_absorption(low, pin, GAMMA)[0] / law - 1) < 1e-4

# ---------- test: Legendre functions and their spectral sum ----------
for z in (1.25, 30.0):
    for kap in (0.3, 1.7):
        ref = mp.hyp2f1(mp.mpc(0.5, -kap), mp.mpc(0.5, kap), 1, (1 - z) / 2)
        got = legendre_conical(np.array([z]), np.array([kap]))[0, 0]
        assert abs(got - float(mp.re(ref))) < 1e-6
trial = np.array([1.0, 0.5, 0.01])
assert np.allclose(mean_transmission(np.zeros(3), trial), trial / (2 - trial), rtol=1e-4)

# ---------- test: typical and mean transmission at matched free ends ----------
chains = 20000
for s_target, n_stat in ((2.0, 1000), (8.0, 4000)):
    omega_stat = np.full(chains, np.sqrt(s_target * 4 / (MASS_VARIANCE * n_stat)))
    t_stat = transmission(chain_minors(random_mass_rows(n_stat, chains), omega_stat),
                          omega_stat, 0.0, 1.0)
    s_stat = backscattering(omega_stat[:1], n_stat)
    absorbed = contact_absorption(omega_stat[:1], 0.0, 1.0)
    t_theory = mean_transmission(s_stat, absorbed)[0]
    mean_log = np.log(t_stat).mean()
    print(f"matched ends, N = {n_stat}, omega = {omega_stat[0]:.4f}: s = {s_stat[0]:.3f}")
    print(f"  sampled mean ln T = {mean_log:.3f}, typical T = {np.exp(mean_log):.2e}")
    print(f"  sampled mean T = {t_stat.mean():.4f}, theory {t_theory:.4f}")
    assert abs(mean_log + s_stat[0]) < 0.04 * s_target
    # the mean at large s rests on rare chains, hence the relative bound
    assert abs(t_stat.mean() - t_theory) < min(0.015, 0.15 * t_theory)

# ---------- asymptotic prefactors ----------
z_free = (1 + GAMMA**2) / (2 * GAMMA)
p_free = legendre_conical(np.array([z_free]), KAPPA)[0]
C = KAPPA_W @ (SPECTRAL * p_free**2 / np.sqrt(KAPPA**2 + 0.25))
D = KAPPA_W @ (1 / np.cosh(np.pi * KAPPA) / (KAPPA**2 + 0.25)**1.5)
scale = 4 / MASS_VARIANCE
free_prefactor = np.sqrt(np.pi) / 2 * C * np.sqrt(scale)
fixed_prefactor = GAMMA * D * scale**1.5 / (2 * np.sqrt(np.pi))
print(f"contact parameter z_c (free) = {z_free:.3f}")
print(f"integral C = {C:.5f}, integral D = {D:.5f}")
print(f"free law:  J = {free_prefactor:.4f} * N^(-1/2)")
print(f"fixed law: J = {fixed_prefactor:.4f} * N^(-3/2)")
huge = 10**7
ratio_free = theory_current(huge, 0.0) / (free_prefactor * huge**-0.5)
ratio_fixed = theory_current(huge, 1.0) / (fixed_prefactor * huge**-1.5)
ratio_soft = theory_current(huge, 0.5) / (4 * fixed_prefactor * huge**-1.5)
print(f"finite-N formula / law at N = 1e7: free {ratio_free:.5f}, fixed {ratio_fixed:.5f}")
print(f"  same with wall spring 0.5: {ratio_soft:.5f}")
# tolerance covers the frequency cutoff and the remaining finite-N terms
assert max(abs(ratio_free - 1), abs(ratio_fixed - 1), abs(ratio_soft - 1)) < 2e-3


# ---------- main test: sampled exact currents of random chains ----------
def sampled_currents(n_sites, batches, batch_size=20000):
    """Mean over random chains and frequencies; each frequency has its own chain."""
    values = {0.0: [], 1.0: []}
    for _ in range(batches):
        v = (np.arange(batch_size) + rng.random(batch_size)) / batch_size
        omega = omega_limit(n_sites) * (v + v**3) / 2
        weight = omega_limit(n_sites) * (1 + 3 * v**2) / 2
        minors = chain_minors(random_mass_rows(n_sites, batch_size), omega)
        for pin in values:
            t = transmission(minors, omega, pin, GAMMA)
            values[pin].append(weight * t / (2 * np.pi))
    result = {}
    for pin, parts in values.items():
        data = np.concatenate(parts)
        result[pin] = (data.mean(), data.std() / np.sqrt(len(data)))
    return result


S_CUT = 4.0      # mean transmission carries the factor exp(-s/4)
lengths = (250, 1000, 4000)
sampled = {n: sampled_currents(n, b) for n, b in zip(lengths, (15, 15, 5))}
for pin, name in ((0.0, "free"), (1.0, "fixed")):
    for n in lengths:
        mean, error = sampled[n][pin]
        formula = theory_current(n, pin)
        cut = np.sqrt(S_CUT * scale / n)
        if pin == 0:
            law = free_prefactor * n**-0.5
            crude = 2 * GAMMA / (1 + GAMMA**2) * cut / (2 * np.pi)
        else:
            law = fixed_prefactor * n**-1.5
            crude = 2 * GAMMA * cut**3 / 3 / (2 * np.pi)
        print(f"{name} N={n}: omega_c={cut:.4f}, sampled J={mean:.4e} +- {error:.1e}")
        print(f"  formula {formula:.4e}, law {law:.4e}, crude {crude:.4e}")
        # sampling error plus neglected terms of relative order omega_c^2 ~ 1/N
        assert abs(mean - formula) < 4 * error + (12 / n + 0.005) * formula
        assert 0.5 < crude / law < 2
    print(f"{name}: crude estimate / law = {crude / law:.3f}")
    for n1, n2 in zip(lengths[:-1], lengths[1:]):
        slope = np.log(sampled[n2][pin][0] / sampled[n1][pin][0]) / np.log(n2 / n1)
        slope_formula = (np.log(theory_current(n2, pin) / theory_current(n1, pin))
                         / np.log(n2 / n1))
        print(f"{name} exponent {n1}-{n2}: sampled {slope:.3f}, formula {slope_formula:.3f}")
    target, allowed = (-0.5, 0.03) if pin == 0 else (-1.5, 0.2)
    assert abs(slope - target) < allowed      # longest pair; finite N and sampling

print("ALL CHECKS PASSED")
```

Running it gives:

```
Reduced units: k = mean mass = k_B*DeltaT = 1
end friction gamma = 0.5, mass variance = 0.25
6-site chain, free: J integral 0.14420, covariance 0.14420
6-site chain, fixed: J integral 0.04513, covariance 0.04513
clean chain, free: fringe mean T 0.7946, A/(2-A) 0.7946
clean chain, fixed: fringe mean T 0.0526, A/(2-A) 0.0525
matched ends, N = 1000, omega = 0.1789: s = 2.016
  sampled mean ln T = -2.025, typical T = 1.32e-01
  sampled mean T = 0.2612, theory 0.2633
matched ends, N = 4000, omega = 0.1789: s = 8.065
  sampled mean ln T = -8.111, typical T = 3.00e-04
  sampled mean T = 0.0199, theory 0.0211
contact parameter z_c (free) = 1.250
integral C = 0.16382, integral D = 2.44670
free law:  J = 0.5807 * N^(-1/2)
fixed law: J = 22.0864 * N^(-3/2)
finite-N formula / law at N = 1e7: free 1.00000, fixed 0.99973
  same with wall spring 0.5: 0.99954
free N=250: omega_c=0.5060, sampled J=3.5532e-02 +- 8.3e-05
  formula 3.5731e-02, law 3.6728e-02, crude 6.4421e-02
free N=1000: omega_c=0.2530, sampled J=1.8208e-02 +- 4.2e-05
  formula 1.8232e-02, law 1.8364e-02, crude 3.2211e-02
free N=4000: omega_c=0.1265, sampled J=9.1687e-03 +- 3.7e-05
  formula 9.1652e-03, law 9.1819e-03, crude 1.6105e-02
free: crude estimate / law = 1.754
free exponent 250-1000: sampled -0.482, formula -0.485
free exponent 1000-4000: sampled -0.495, formula -0.496
fixed N=250: omega_c=0.5060, sampled J=3.3690e-03 +- 2.8e-05
  formula 3.4615e-03, law 5.5875e-03, crude 6.8716e-03
fixed N=1000: omega_c=0.2530, sampled J=5.8594e-04 +- 8.5e-06
  formula 5.8008e-04, law 6.9843e-04, crude 8.5895e-04
fixed N=4000: omega_c=0.1265, sampled J=8.2677e-05 +- 3.9e-06
  formula 8.1802e-05, law 8.7304e-05, crude 1.0737e-04
fixed: crude estimate / law = 1.230
fixed exponent 250-1000: sampled -1.262, formula -1.289
fixed exponent 1000-4000: sampled -1.413, formula -1.413
ALL CHECKS PASSED
```
